\section*{Zero energy slope at the midpoint of a symmetry-reversed switching path}

Let a ferroelectric be carried from one polarization state to the opposite one along a path labelled by $s$, from $s=0$ to $s=1$. If a symmetry operation turns the path into itself traversed backwards, the energy along it cannot distinguish $s$ from $1-s$. Measured from the midpoint by $u=s-\tfrac12$, the energy is an even function of $u$. A term linear in $u$ would change sign under the reversal, so its coefficient must be zero. The same argument says nothing against a force along a displacement that the operation leaves unchanged. A vanishing slope along the path and a nonzero force across it are therefore compatible.

To make this precise, collect all coordinates of the model in a vector $x$. They may be atomic positions, or polarization and strain components. Let $E(x)$ be the energy, and let the operation be
\begin{equation}
g(x)=Gx+c,\qquad E(g(x))=E(x)\quad\text{for every }x, \label{inv}
\end{equation}
with a constant matrix $G$ and a constant vector $c$. The operation may contain a rotation or reflection, a translation, and a relabelling of identical atoms. The path $x(s)$ is reversed by $g$ if
\begin{equation}
g(x(s))=x(1-s),\qquad 0\le s\le 1. \label{rev}
\end{equation}
This is a condition on the whole path and on the choice of $s$. I assume that $x(s)$ is differentiable at $s=\tfrac12$ and that $E$ is differentiable at the midpoint $x_m=x(\tfrac12)$.

Write $e(s)=E(x(s))$. Invariance followed by reversal gives
\begin{equation}
e(s)=E(x(s))=E(g(x(s)))=E(x(1-s))=e(1-s).
\end{equation}
The chain rule makes $e$ differentiable at the midpoint. The derivative of $e(1-s)$ with respect to $s$ is $-e'(1-s)$, so at $s=\tfrac12$
\begin{equation}
e'(\tfrac12)=-e'(\tfrac12)\quad\Longrightarrow\quad e'(\tfrac12)=0. \label{zero}
\end{equation}
This proves the first half of the statement. It does not say that the midpoint is a maximum: an even function can have a minimum at its centre.

The second half needs the full gradient. Setting $s=\tfrac12$ in (\ref{rev}) gives $g(x_m)=x_m$, so the midpoint is a configuration that the operation leaves fixed. Let $t=x'(\tfrac12)$ be the tangent. Differentiating (\ref{rev}) gives $Gx'(s)=-x'(1-s)$, and hence
\begin{equation}
Gt=-t. \label{odd}
\end{equation}
For a displacement $w$, write $E'(x)\cdot w=\sum_i(\partial E/\partial x_i)w_i$. This is the first-order energy change per unit of $w$, and it requires no definition of length, which matters when polarization and strain are coordinates of the same space. Now displace $x_m$ by $\epsilon w$. Since $g(x_m+\epsilon w)=x_m+\epsilon Gw$, invariance gives $E(x_m+\epsilon Gw)=E(x_m+\epsilon w)$. The terms linear in $\epsilon$ must agree:
\begin{equation}
E'(x_m)\cdot Gw=E'(x_m)\cdot w\quad\text{for every }w. \label{grad}
\end{equation}
With $w=t$ and (\ref{odd}), this reads $-E'\cdot t=E'\cdot t$, which is (\ref{zero}) again. The same reasoning removes the force along every odd displacement, $Gw=-w$, whether or not it is tangent to the path. For an invariant displacement, $Gv=v$, equation (\ref{grad}) becomes $E'\cdot v=E'\cdot v$ and imposes nothing. That symmetry permits a force does not yet show that one occurs; an explicit case is needed, and the film below supplies it.

For a straight path the reversal condition reduces to a condition on the ends. Let $x(s)=(1-s)a+sb$, with $g(a)=b$ and $g(b)=a$. Because the weights add to one, the constant $c$ is shared out correctly:
\begin{align}
g(x(s))&=(1-s)Ga+sGb+c\nonumber\\
&=(1-s)(Ga+c)+s(Gb+c)\nonumber\\
&=(1-s)b+sa=x(1-s).
\end{align}
Both exchanges are needed. If $g$ takes $a$ to $b$ but takes $b$ to a third configuration, the ends still have equal energy, yet the path is not reversed. This can happen through atom labels alone. In hafnia, where different routes of the oxygen atoms may connect the same two domain states, the operation and its relabelling must therefore be checked for each route.

A cluster of five atoms shows the difference. Four identical atoms and one mobile atom interact through pair energies $(1-e^{-1.2(r-r_0)})^2$ in reduced units, with $r_0=2.6$ between identical atoms and $2.1$ for pairs with the mobile atom. Six starting configurations were made by random displacements. For each, one end point was obtained by inversion with two pairs of labels swapped, an operation that gives the identity when applied twice. Another was obtained by a fourfold rotation-reflection with a cyclic relabelling, which does not bring the end back to the start. Both end points have the energy of the start. On the straight paths, the largest midpoint slope was $1.1\times10^{-12}$ in the first family, zero to rounding, and $0.896$ in the second. In the first family the full gradient at the midpoint nevertheless had a norm of at least $1.456$ in all six cases.

A uniform film with rough BaTiO$_3$-like parameters gives the transverse forces a direct physical meaning. Hafnia has different coordinates and numbers, but the argument above applies to it unchanged. Let $z$ be the switching axis, set $P_y=0$, and define $p_x=P_x/P_s$ and $p_z=P_z/P_s$, where $P_s$ is the spontaneous polarization. The strain vector is $\eta=(\eta_{xx},\eta_{yy},\eta_{zz},\eta_{zx})$, with $\eta_{zx}$ the engineering shear. Measured from the tetragonal state, the energy density is
\begin{align}
f&=U\left[1-2(p_x^2+p_z^2)+p_x^4+p_z^4+3p_x^2p_z^2\right]\nonumber\\
&\quad+\tfrac12(\eta-\eta_0)^{T}C(\eta-\eta_0). \label{film}
\end{align}
The stress-free strain $\eta_0$ follows the polarization through electrostriction:
\begin{equation}
\eta_0=\begin{pmatrix}Q_{11}P_x^2+Q_{12}P_z^2\\ Q_{12}(P_x^2+P_z^2)\\ Q_{11}P_z^2+Q_{12}P_x^2\\ Q_{44}P_xP_z\end{pmatrix}.
\end{equation}
The stiffness matrix $C$ has $C_{11}$ on the diagonal and $C_{12}$ off it for the three normal strains, and $C_{44}$ for the shear. The mirror $z\to-z$ reverses $P_z$ and $\eta_{zx}$ and leaves $P_x$ and the normal strains alone. It reverses the last entry of $\eta_0$ as well, so $f$ is invariant.

The inputs are $P_s=26\ \mu$C/cm$^2$, $U=2.50$ MJ/m$^3$, $Q_{11}=0.11$, $Q_{12}=-0.045$ and $Q_{44}=0.06$ m$^4$/C$^2$, and $C_{11}=180$, $C_{12}=100$ and $C_{44}=120$ GPa. In the electrostrictive formulas $P_s^2=0.0676$ C$^2$/m$^4$. The tetragonal strain $\eta_s$ has the normal components
\begin{align}
\eta_{zz}&=Q_{11}P_s^2=0.744\%,\nonumber\\
\eta_{xx}=\eta_{yy}&=Q_{12}P_s^2=-0.304\%.
\end{align}

First hold the strain at $\eta_s$ and reverse the polarization along a straight path, $p_x=0$ and $p_z=2s-1$. Since $\eta_0=p_z^2\eta_s$ here, the misfit is $\eta_s-\eta_0=(1-p_z^2)\eta_s$. The first line of (\ref{film}) becomes $U(1-p_z^2)^2$, and therefore
\begin{equation}
f(s)=(U+W)(1-p_z^2)^2,\qquad W=\tfrac12\eta_s^{T}C\eta_s. \label{profile}
\end{equation}
Using $dp_z/ds=2$, the slope is
\begin{equation}
\frac{df}{ds}=-8(U+W)\,p_z(1-p_z^2).
\end{equation}
It vanishes at $p_z=0$. The derivative with respect to strain does not. At $P=0$ there is no stress-free strain, so $\partial f/\partial\eta=C\eta_s$, with components
\begin{align}
\frac{\partial f}{\partial\eta_{zz}}&=180(0.00744)+2(100)(-0.00304)\nonumber\\
&\simeq0.73\ \text{GPa},\\
\frac{\partial f}{\partial\eta_{xx}}&=(180+100)(-0.00304)+100(0.00744)\nonumber\\
&\simeq-0.11\ \text{GPa}.
\end{align}
This completes the proof that transverse forces need not vanish. The cell has lost the polarization that justified its elongation, but its shape is still that of the polar state. The positive $zz$ derivative means that the energy would fall if the cell shortened along $z$.

The elastic energy stored at this midpoint is $W=3.04$ MJ/m$^3$, and the total is $2.50+3.04=5.54$ MJ/m$^3$, or $2.21$ meV per cell of $0.064$ nm$^3$. Away from the midpoint, at $s=0.4$, one has $p_z=-0.2$ and a slope of $8(5.543)(0.2)(0.96)=8.51$ MJ/m$^3$ per unit $s$. Letting the midpoint strain relax removes $W$ and leaves $U=2.50$ MJ/m$^3$, or $1.00$ meV per cell. On the straight path, then, the held-strain barrier is more than twice the relaxed one, although both midpoints have zero slope along it. Paths on which $P_x$ is free can have lower barriers. The relaxed value requires a film that is free to change shape in its plane as well. If a substrate holds $\eta_{xx}$ and $\eta_{yy}$ at their tetragonal values and only $\eta_{zz}$ relaxes, an elastic energy $(C_{11}+C_{12}-2C_{12}^2/C_{11})(Q_{12}P_s^2)^2=1.56$ MJ/m$^3$ remains, and the barrier on this path is $4.06$ MJ/m$^3$.

A second path rotates the polarization instead of shrinking it: $p_x=\sin\pi s$, $p_z=-\cos\pi s$. The mirror reverses it too, because $\sin\pi s$ is unchanged and $\cos\pi s$ changes sign when $s\to1-s$. With the strain still held at $\eta_s$, its midpoint has $P_x=P_s$ and $P_z=0$. The misfit there is
\begin{equation}
\eta_s-\eta_0=\delta(-1,0,1,0),\qquad \delta=(Q_{11}-Q_{12})P_s^2.
\end{equation}
Multiplication by $C$ gives the stress $\tau=(C_{11}-C_{12})\delta(-1,0,1,0)$. The bracket in (\ref{film}) and its derivative with respect to $p_x$ are both zero at this point. The energy is therefore purely elastic,
\begin{equation}
W_r=(C_{11}-C_{12})\delta^2=8.78\ \text{MJ/m}^3,
\end{equation}
and the derivative with respect to $P_x$ comes from $\eta_0$ alone:
\begin{align}
\frac{\partial f}{\partial P_x}&=-2P_s\left[Q_{11}\tau_{xx}+Q_{12}(\tau_{yy}+\tau_{zz})\right]\nonumber\\
&=2P_s(Q_{11}-Q_{12})(C_{11}-C_{12})\delta=\frac{2W_r}{P_s}.
\end{align}
One MV/cm times one $\mu$C/cm$^2$ is one MJ/m$^3$, so this derivative is $2(8.783)/26=0.676$ MV/cm. Besides the stress $\tau$, the transverse force now has an electric part: it acts to reduce $P_x$, while the slope along the path is zero.

Whether this midpoint is a maximum depends on what happens to the strain. On the rotation path $p_x^2+p_z^2=1$, so $p_x^4+p_z^4=1-2p_x^2p_z^2$, and the bracket in (\ref{film}) reduces to $p_x^2p_z^2=\tfrac14\sin^22\pi s$. If the strain is stress-free all along the path, nothing else remains:
\begin{equation}
f(s)=\frac U4\sin^2(2\pi s).
\end{equation}
The midpoint is then a local minimum with $f=0$. It is another domain state, polarized along $x$. The maxima lie at $s=\tfrac14$ and $\tfrac34$ and have height $2.50/4=0.625$ MJ/m$^3$. With held strain, the normal misfit is $p_x^2\delta(-1,0,1)$ and the shear misfit is $-Q_{44}P_s^2p_xp_z$, so
\begin{align}
f(s)&=W_r\sin^4\pi s\nonumber\\
&\quad+\tfrac14\left(U+\tfrac12C_{44}Q_{44}^2P_s^4\right)\sin^22\pi s.
\end{align}
Near the midpoint, with $\phi=\pi(s-\tfrac12)$, the two functions are $\cos^4\phi\simeq1-2\phi^2$ and $\sin^22\phi\simeq4\phi^2$. The coefficient of $\phi^2$ is $-2W_r+U+\tfrac12C_{44}Q_{44}^2P_s^4$. The last term is about $1$ MJ/m$^3$, so the coefficient is negative and the midpoint is a local maximum. The same polarization path thus has a maximum or a minimum at its centre according to the strain condition, and a zero slope in both cases.

Symmetry also controls what relaxation can do. Consider steepest descent, $\dot x=-M^{-1}\nabla E$, where $\nabla E$ is the column of partial derivatives and $M$ is a positive metric respected by the operation, $G^{T}MG=M$. Inverting this relation gives $M^{-1}=GM^{-1}G^{T}$. At a configuration fixed by $g$, equation (\ref{grad}) reads $G^{T}\nabla E=\nabla E$, so
\begin{equation}
G\dot x=-GM^{-1}G^{T}\nabla E=-M^{-1}\nabla E=\dot x.
\end{equation}
The motion has no odd part. For a smooth energy, descent that starts in the fixed set stays there, and if it converges it ends where all forces vanish. With the Euclidean metric in $p_x$, $p_z$ and the strains in percent, descent from the held-strain midpoint of the rotation path reached the domain state with $f=0$. From that of the straight path it reached $P=0$ with $f=U$. The latter is not a simple saddle: for small $p_x$ at stress-free strain the energy changes by $-2Up_x^2=-5.00\,p_x^2$ MJ/m$^3$, so the point is unstable towards $P_x$ as well as $P_z$. Descent keeps $P_x=0$ because the starting point, the energy and this metric are also invariant under the mirror $x\to-x$. A metric that respects only $z\to-z$ and couples $P_x$ to the normal strains can carry the same starting point to the domain state with $f=0$.

A minimum-energy path is a special case. By definition its gradient has no part across the path, so $\nabla E=\lambda Mt$ for some number $\lambda$. If such a path is reversed by $g$ and has $t\ne0$ at the midpoint, (\ref{zero}) gives $\lambda\,t^{T}Mt=0$. As $t^{T}Mt>0$, $\lambda=0$ and the midpoint is a true stationary point. For an interpolated path, on which transverse forces have not been relaxed, this conclusion is not available.

Dropping an assumption has a definite cost. Skew the held-strain rotation path by taking $p_x=\sin\pi s\,(1+\tfrac12\cos\pi s)$ with the same $p_z$. The ends are still exchanged by the mirror, and the path still passes through the same symmetric configuration, but $dp_x/ds=-\pi/2$ there. The transverse force now has a component along the path:
\begin{equation}
\frac{df}{ds}=-\frac{\pi}{2}P_s\frac{\partial f}{\partial P_x}=-\frac{\pi}{2}(17.57)\simeq-27.6\ \text{MJ/m}^3.
\end{equation}
A kinked path at the same held strain, $p_x=1-|2s-1|$ and $p_z=2s-1$, is reversed by the mirror but has no tangent at its centre. Its one-sided slopes are $\pm2(17.57)=\pm35.1$ MJ/m$^3$, positive on the left. They are opposite, as evenness demands, but not zero.

An electric field $F$ adds $-F\cdot P$ to the energy. A component along $x$ is unchanged by the mirror and preserves the result. A component along $z$ breaks the symmetry. A built-in voltage of $0.1$ V across $100$ nm, as dissimilar electrodes might produce, gives $F_z=0.010$ MV/cm. On the straight path $P_z$ changes by $2P_s$, so the midpoint slope becomes $-2P_sF_z=-2(26)(0.010)=-0.52$ MJ/m$^3$ per unit $s$. At relaxed strain and small $P_z$, the condition for the energy maximum is $-4UP_z/P_s^2-F_z=0$, which gives
\begin{equation}
P_z=-\frac{F_zP_s^2}{4U}=-\frac{0.010\,(26)^2}{4(2.50)}\simeq-0.68\ \mu\text{C/cm}^2.
\end{equation}
The maximum moves against the field, by about 3\% of $P_s$.

The polarization and strains used here are typical of tetragonal BaTiO$_3$ near room temperature; $U$ is a rough free-energy scale. The coefficient 3 of $p_x^2p_z^2$ is an assumption, and every number for polarization rotation at relaxed strain depends on it: Landau potentials fitted to BaTiO$_3$ give about $0.3$ MJ/m$^3$ rather than $0.625$ for the maximum on the rotation path. The film model also assumes that the polarization switches uniformly. For relaxed strain and $p_x=0$, the magnitude of $\partial f/\partial P_z$ is $4U|p_z|(1-p_z^2)/P_s$, largest at $|p_z|=1/\sqrt3$. If $P_x$ is kept at zero, the uniform coercive field is thus
\begin{equation}
F_c=\frac{8U}{3\sqrt3\,P_s}=0.148\ \text{MV/cm}.
\end{equation}
With held strain, $U+W$ replaces $U$ and the field is $0.328$ MV/cm, again with $P_x=0$. If $P_x$ is free, uniform switching starts earlier in both cases. At relaxed strain the energy for small $p_x$ contains the term $U(3p_z^2-2)p_x^2$, so the state becomes unstable towards rotation at $p_z^2=\tfrac23$, where the opposing field is $4U\sqrt{2/3}/(3P_s)\simeq0.105$ MV/cm. At held strain the gain is slight: rotation sets in at $p_z^2\simeq0.40$ and $0.324$ MV/cm. Potentials fitted to BaTiO$_3$ put the relaxed rotation field near $0.13$ to $0.14$ MV/cm. All these values lie below an assumed breakdown field of roughly $1$ MV/cm. Bulk crystals switch near $0.001$ MV/cm, a rough figure some hundred times lower than $F_c$, because domains nucleate and their walls move. Energy scales point the same way. For an assumed wall energy of $10$ mJ/m$^2$, a wall through the film costs less than a uniform region at $P=0$ once that region is wider than $0.010/(2.5\times10^6)$ m, or $4.0$ nm. Compared with a uniform region at the maximum of the relaxed rotation path, $0.625$ MJ/m$^3$, the width is $16$ nm. If $|P|$ may also shrink, the saddle of the model lies at $p_x^2=p_z^2=\tfrac25$ with $U/5=0.50$ MJ/m$^3$, and the width is $20$ nm. With the relaxed barrier at $P=0$, $1.00$ meV per cell, a total of 40 times the thermal energy, which is $25.85$ meV at $300$ K, is already reached by about 1000 cells.

Other omissions change the energy profile without spoiling the symmetry. As an example with a sixth-order term, the profile $U(1-p_z^2-p_z^4+p_z^6)$ has the same $P_s$ and $U$ but raises the relaxed $F_c$ at $P_x=0$ to $0.170$ MV/cm. Incomplete screening, with an assumed total effective length of $0.01$ nm in identical electrodes, produces a depolarizing field of $0.029$ MV/cm at $P_s$; its energy is 15\% of $U$. Warming by $10$ K, in a quartic model with an assumed Curie scale of $390$ K, multiplies $U$ by $(80/90)^2=0.79$; BaTiO$_3$ has a first-order transition, and potentials fitted to it give a weaker change, about $0.88$. All three changes keep the energy even in $P_z$, so they can alter the height or the curvature at the midpoint but leave its slope zero.

\section*{Computed values}
\begin{verbatim}
CLUSTER, reduced units, 6 random cases
largest midpoint slope, ends exchanged: 1.1e-12
largest midpoint slope, ends not exchanged: 0.896
smallest residual gradient norm, ends exchanged: 1.456
FILM INPUTS (rough BaTiO3-like values)
Ps = 26 uC/cm2; U = 2.50 MJ/m3; anisotropy = 3.0
Q11, Q12, Q44 = 0.11, -0.045, 0.06 m4/C2
C11, C12, C44 = 180, 100, 120 GPa
cell volume = 0.064 nm3; film thickness = 100 nm
tetragonal strain xx, yy, zz = [-0.304 -0.304  0.744] %
STRAIGHT PATH, STRAIN HELD
slope at s=0.4: 8.515 MJ/m3 per unit s
slope at s=0.5: 0.0e+00 MJ/m3 per unit s
midpoint dE/dstrain xx, yy, zz: [-0.108 -0.108  0.73 ] GPa
elastic energy W: 3.043 MJ/m3
midpoint energy: 5.543 MJ/m3 = 2.21 meV/cell
after relaxation: 2.500 MJ/m3 = 1.00 meV/cell
energy change / px^2 near relaxed P=0: -5.000 MJ/m3
ROTATION PATH
held strain, slope at s=0.5: 0.0e+00 MJ/m3 per unit s
held strain, midpoint dE/dPx: 0.676 MV/cm
held strain, midpoint energy: 8.783 MJ/m3
midpoint energy after relaxation: 0.000 MJ/m3
relaxed strain, path maximum: 0.625 MJ/m3 at s = 0.250
ASSUMPTIONS DROPPED
skewed path, midpoint slope: -27.59 MJ/m3 per unit s
kinked path, left and right slopes: 35.13, -35.13 MJ/m3 per unit s
built-in voltage 0.1 V, field: 0.010 MV/cm
midpoint slope with this field: -0.520 MJ/m3 per unit s
energy maximum moves to Pz = -0.676 uC/cm2 (relaxed strain)
NEGLECTED EFFECTS AND LIMITS
uniform coercive field, relaxed strain: 0.148 MV/cm
uniform coercive field, held strain: 0.328 MV/cm
same with sextic Landau term, relaxed: 0.170 MV/cm
rough breakdown field (input): 1.0 MV/cm
effective screening length, both electrodes (input): 0.01 nm
depolarizing field at Ps: 0.029 MV/cm
depolarizing energy / U: 0.153
temperature, rough Curie scale (inputs): 300, 390 K
U ratio after 10 K warming, quartic Landau law: 0.79
thermal energy: 25.85 meV
cells for a uniform barrier of 40 kT: 1035
rough domain-wall energy (input): 10 mJ/m2
width above which one wall costs less than uniform P=0: 4.0 nm
\end{verbatim}
